# Franz-Keldysh absorption below the gap from Airy-function electron-hole motion, part 2

Light of photon energy $\hbar\omega$ below a direct gap $E_g$ can create an electron-hole pair if a uniform static field of magnitude $F$ supplies the missing energy $\Delta=E_g-\hbar\omega>0$. The model has parabolic, isotropic bands, a full valence band and an empty conduction band, and omits the attraction between electron and hole.

The field points along $+z$, and the force is $f=eF$ with $e>0$. The pair is created at zero separation. Its relative coordinate $z=z_e-z_h$ (electron minus hole) has potential energy $fz$. The electron and hole masses $m_e$ and $m_h$ enter through

$$K=\frac{\hbar^2}{2\mu},\qquad \frac1\mu=\frac1{m_e}+\frac1{m_h},$$

and $m_0$ is the free-electron mass. The Airy length and energy are $\ell=(K/f)^{1/3}$ and $\theta=f\ell$, with $\beta=\Delta/\theta$ and $\zeta=\frac23\beta^{3/2}$. Numerical values are in eV, nm and MV/cm.

The density of pair states at zero separation, per energy and volume and for one spin, is

$$\rho=\frac{\mathrm{Ai}'(\beta)^2-\beta\mathrm{Ai}(\beta)^2}{4\pi K\ell}
\simeq\frac{fe^{-S}}{32\pi^2K\Delta}
\left(1-\frac{17}{24\beta^{3/2}}\right),$$

where $\mathrm{Ai}$ is the Airy function. The first form is the full model result. The second holds for $\beta^{3/2}\gg1$, with

$$S=\frac{4\Delta^{3/2}}{3\sqrt Kf}
=\frac{4\sqrt{2\mu}\,(E_g-\hbar\omega)^{3/2}}{3\hbar eF},$$

or $S=\tfrac43\beta^{3/2}$. Motion across the field has energy $w_\perp=Kk_\perp^2$, where $k_\perp$ is the transverse wave number, and a density of states $1/(4\pi K)$ per area and energy.

At energy $E$ above the gap, the zero-field density is $\rho_0=\sqrt E/(4\pi^2K^{3/2})$. The absorption coefficient obeys $\alpha\propto\rho/\omega$ at fixed interband momentum matrix element $p_{cv}$ and refractive index $n_r$.

### The exponent as pair tunnelling

A pair with no transverse energy starts at $z=0$ with energy $-\Delta$. Its potential energy is $fz$, so for $-\Delta/f<z<0$ it is in a forbidden region. It becomes free at separation $z_t=\Delta/f$, with the electron displaced against the field relative to the hole. Using the positive distance $s=-z$, the decay constant is

$$\kappa(s)=\sqrt{\frac{\Delta-fs}{K}}.$$

The squared tunnelling amplitude has exponent

$$2\int_0^{z_t}\kappa\,ds
=\frac2{\sqrt K}\,\frac{2\Delta^{3/2}}{3f}=S.$$

The factor two comes from squaring the amplitude. The field thus supplies the energy deficit over the distance $z_t$, while the photon supplies the rest of the gap.

The transverse motion explains the prefactor. A transverse energy $w_\perp$ raises the deficit to $\Delta+w_\perp$ and reduces the rate by about $e^{-\gamma w_\perp}$, where

$$\gamma=\frac{dS}{d\Delta}=\frac{2\sqrt\Delta}{\sqrt Kf}
=\frac{2\kappa_0}{f},\qquad \kappa_0=\sqrt{\Delta/K}.$$

The available transverse energy range is therefore about $1/\gamma$, which is proportional to $f$. This is the source of the factor $F$ in $\rho$.

If the field lies along a principal axis of anisotropic bands, the mass in $S$ is the reduced mass along that axis. Rescaling the transverse coordinates replaces $1/(4\pi K)$ in the transverse density by $1/(4\pi\sqrt{K_xK_y})$. The other two masses then affect the prefactor and leave $S$ unchanged.

### Evaluation and fitting

The Airy expression is the better choice for computation at moderate $\beta$. At large $\beta$ its two terms nearly cancel: their difference divided by $\beta\mathrm{Ai}^2$ is about $1/(2\beta^{3/2})$. Scaled functions $e^\zeta\mathrm{Ai}$ and $e^\zeta\mathrm{Ai}'$ avoid underflow, and the factor $e^{-2\zeta}$ can be restored at the end. Once the cancellation costs too many digits, the corrected asymptotic form can take over.

For a field scan at fixed photon energy, write $S=B/F$. The prefactor adds $\ln F$ to $\ln\rho$, and

$$-\frac{d\ln\rho}{d(1/F)}=B+F+\dots.$$

The ordinary plot of $\ln\alpha$ against $1/F$ thus has a slope too large in magnitude to be identified with $B$. Plotting $\ln(\alpha/F)$ removes the term $F$. The first asymptotic correction then remains. Since $\beta^{-3/2}=4F/(3B)$, it contributes $\ln[1-17F/(18B)]$, and changes the slope magnitude by $-17F^2/(18B)$ to leading order.

For a photon-energy scan at fixed field, the corresponding leading-order plot is $\ln(\alpha\omega\Delta)$ against $\Delta^{3/2}$. It assumes that $p_{cv}$ and $n_r$ vary little over the scan.

### Example in the regime of gallium oxide

Take a gap of 4.8 eV, an electron mass of 0.28 $m_0$ and a hole mass of 3 $m_0$. These are rough values in the regime of Ga2O3 at room temperature. The photon energy is 4.0 eV, so $\Delta=0.80$ eV. The field is 4 MV/cm, which gives $f=0.40$ eV/nm.

The reduced mass is

$$\frac{\mu}{m_0}=\frac{0.28\times3}{3.28}=0.256,
\qquad K=0.149\ \text{eV nm}^2.$$

The field scales follow:

$$\ell=\left(\frac{0.1488}{0.40}\right)^{1/3}\text{nm}=0.719\ \text{nm},
\qquad \theta=0.40\times0.719\ \text{eV}=0.288\ \text{eV}.$$

Hence $\beta=0.80/0.2877=2.78$ and $\beta^{3/2}=4.64$. The exponent is

$$S=\frac43\times4.638=6.18,\qquad e^{-S}=2.06\times10^{-3}.$$

The tunnelling distance is $0.80/0.40=2.0$ nm. The field constant is $B=6.184\times4$ MV/cm $=24.7$ MV/cm.

A convenient reference is the zero-field density at the same energy $\Delta$ above the gap. From the formulas for $\rho$ and $\rho_0$, with $\ell\sqrt\theta=\sqrt K$,

$$\frac{\rho}{\rho_0(\Delta)}
=\frac{\pi}{\sqrt\beta}\left[\mathrm{Ai}'^2-\beta\mathrm{Ai}^2\right]
\simeq\frac{e^{-S}}{8\beta^{3/2}}.$$

The asymptotic ratio is $2.063\times10^{-3}/(8\times4.638)=5.56\times10^{-5}$. Evaluation of the Airy functions gives $4.90\times10^{-5}$, or 0.88 of the asymptotic value. The first correction predicts $1-17/(24\times4.638)=0.85$, so higher terms are still visible.

For absorption, the factor $1/\omega$ also changes between the two photon energies, 4.0 and 5.6 eV. With $p_{cv}$ and $n_r$ held fixed,

$$\frac{\alpha(4.0\ \text{eV},F)}{\alpha(5.6\ \text{eV},0)}
=4.90\times10^{-5}\times\frac{5.6}{4.0}
=6.9\times10^{-5}.$$

With the photon energy and all material parameters fixed, the field dependence is:

| $F$ (MV/cm) | $S$ | $\rho/\rho_0$, Airy | asymptotic |
|---:|---:|---:|---:|
| 2 | 12.37 | $5.35\times10^{-8}$ | $5.73\times10^{-8}$ |
| 3 | 8.25 | $4.81\times10^{-6}$ | $5.31\times10^{-6}$ |
| 4 | 6.18 | $4.90\times10^{-5}$ | $5.56\times10^{-5}$ |
| 5 | 4.95 | $2.06\times10^{-4}$ | $2.39\times10^{-4}$ |
| 6 | 4.12 | $5.49\times10^{-4}$ | $6.55\times10^{-4}$ |

The secant between 3 and 5 MV/cm gives a slope magnitude of 28.2 MV/cm for $\ln\rho$ and 24.3 MV/cm for $\ln(\rho/F)$. The second is close to $B=24.7$ MV/cm. Because $B\propto\sqrt\mu$, identifying 28.2 MV/cm with $B$ would give a reduced mass too large by $(28.2/24.7)^2$, about 1.3, within this model.

### Electron-hole attraction

Let $C=e^2/(4\pi\varepsilon_0\varepsilon)$, where $\varepsilon$ is the relative permittivity. Attraction changes the quantity under the square root from $\Delta-fs$ to $\Delta-fs-C/s$. Expanding the square root to first order in $C$ lowers the tunnelling exponent by

$$G=\int_{1/\kappa_0}^{z_t}
\frac{C\,ds}{s\sqrt{K(\Delta-fs)}}.$$

The lower cut-off is one initial decay length. It is needed because the integral diverges at zero separation, where this expansion fails. Put $s=z_t(1-v^2)$. Then $ds/s=-2v\,dv/(1-v^2)$ and $\sqrt{\Delta-fs}=\sqrt\Delta\,v$, so

$$G=\frac{2C}{\sqrt{K\Delta}}\,
\operatorname{artanh}\sqrt{1-\frac1{\kappa_0z_t}}.$$

In the example $\kappa_0=2.32$ nm$^{-1}$. A rough static permittivity of 10 gives $G=1.17$, and a rough optical permittivity of 3.6 gives $G=3.25$. The factors $e^G$ are 3.2 and 26. The corresponding hydrogenic exciton binding energies, $C^2/(4K)$, are 0.035 and 0.27 eV. The expansion requires $C/s$ to be small compared with $\Delta-fs$. Their ratio is smallest at $s=z_t/2$, where it equals $4Cf/\Delta^2$. This is 0.36 for the static permittivity and 1.0 for the optical one. In the second case the expansion fails along the whole path. In both cases $e^G$ also leaves out the region inside the cut-off, where attraction raises the wave function at zero separation. The relative motion with field and attraction together separates in parabolic coordinates, and its numerical solution gives an increase in $\rho$ by a factor of 5.8 for the static permittivity and about 240 for the optical one. The first-order estimate is therefore too low by nearly a factor of two in the first case and about nine in the second.

The time scale $\hbar\gamma$ associated with tunnelling is 7.6 fs. A phonon of energy 0.05 eV, taken as a rough representative value, has a period of 83 fs. The relevant measure is the phonon angular frequency times this time, which is 0.58, and 1.2 for a phonon of 0.1 eV. With the one-way time $\hbar\gamma/2=3.8$ fs these values are halved. The lattice therefore follows the pair only in part, so the screening lies between the static and optical limits. This estimate does not establish an effective permittivity.

Attraction also affects fitting. The first-order $G$ increases as the field falls, which reduces the slope magnitude. Used formally with optical screening between 3 and 5 MV/cm, it gives a reduction of 5.0 MV/cm. The expansion is not valid at these fields, yet the numerical solution gives a similar reduction, 4.9 MV/cm, against 1.7 MV/cm for static screening. Since the effective permittivity is not known, neither number should be applied as a correction. Dividing by $F$ therefore isolates $B$ in the model without attraction, and is not by itself a reliable way to obtain the mass when exciton binding is substantial. In this estimate $G$ grows as $\ln(1/F)$ at weak field and fixed $\Delta$, while $S$ grows as $1/F$, so the leading exponent survives.

### Thermal tail and uncertainty of the gap

At finite temperature, absorption can extend below the gap without a static field. Represent this by gap reductions $g$ distributed as $e^{-g/E_U}/E_U$, where $E_U$ is the tail energy. The combined exponent is

$$-\frac g{E_U}-S(\Delta-g),\qquad 0\leq g\leq\Delta.$$

Since $S$ is convex in the deficit, this expression is concave in $g$. Its derivative at $g=0$ is $\gamma-1/E_U$. If this is negative, the unreduced gap gives the largest exponential. For the three-halves law to control the result, small reductions must also dominate the average, which requires the range $1/(1/E_U-\gamma)$ to be much smaller than $\Delta$. The condition for the maximum to lie at $g=0$ is

$$f>2\kappa_0E_U.$$

For a rough value $E_U=0.07$ eV, it requires more than 3.25 MV/cm. The chosen field exceeds this by a modest margin, but the range $1/(1/E_U-\gamma)$ is 0.37 eV, which is not small compared with $\Delta$. Numerical integration over the distribution, including gap reductions up to 2.5 eV, raises $\rho$ by a factor of about 4.4, with a mean gap reduction of 0.23 eV. The local slope magnitude of $\ln(\rho/F)$ against $1/F$ falls from 24.3 to 14.8 MV/cm. The tail thus changes the field dependence as well as the strength, and a fit that ignored it would give a value of $B$ far too small.

At weaker fields the maximum lies at the remaining deficit $\Delta_*=\Delta-g$ for which $\gamma(\Delta_*)=1/E_U$. This gives $\Delta_*=Kf^2/(4E_U^2)$. There $S(\Delta_*)=2\Delta_*/(3E_U)$, and the combined exponent becomes

$$-\frac{\Delta}{E_U}+\frac{\Delta_*}{3E_U}
=-\frac{\Delta}{E_U}+\frac{Kf^2}{12E_U^3}.$$

In this regime the field multiplies the thermal tail by a factor whose logarithm grows as $F^2$. Such data should not be fitted with the $1/F$ law.

The gap itself must also be known at the temperature of use. In the example $1/\gamma=0.086$ eV, so an error of 0.1 eV in the gap changes the exponent by about 1.16 to first order. In the full Airy expression the absorption changes by a factor of about 3.5.

### Band shape, mass and field limits

Parabolic bands become less accurate as the deficit grows. A symmetric two-band dispersion with the same gap and reduced mass gives the pair energy

$$E_{cv}^2=E_g^2+2E_gKk^2.$$

In the forbidden region set $k=i\kappa$ and $E_{cv}=E_g-u$. Expanding the square yields $K\kappa^2=u-u^2/(2E_g)$. With $u=\Delta-fs$, the exponent is

$$S_{2b}=\frac2f\int_0^\Delta
\sqrt{\frac{u-u^2/(2E_g)}K}\,du.$$

Numerical integration gives 6.03, compared with 6.18 for parabolic bands. Extending the upper limit to $E_g$ gives 76 for tunnelling across the full gap without a photon. Its exponential is negligible beside that of the photon-assisted process at this field.

The hole mass matters more. Keeping the other inputs fixed, a light-hole mass of 0.4 $m_0$ along the field lowers the parabolic exponent to 4.96, while an infinite hole mass raises it to 6.47. The mass must therefore be chosen for the actual field direction.

For real Ga2O3, the gap and electron mass used here are of typical size, and 4 MV/cm is half of a rough breakdown field of 8 MV/cm. It is a high field for a device. The neglected attraction is strong with optical screening, and the first-order formula above does not give its size. Monoclinic symmetry also makes the absorption depend on polarization, and phonon-assisted transitions can contribute; neither is included. Absorption by deep defect levels, which can exceed the band-to-band tail this far below the gap, and self-trapping of the hole, which a fixed band mass does not describe, are also left out. The initial decay length $1/\kappa_0$ is about 0.43 nm, comparable with atomic spacings, so the smooth-envelope description is itself strained. The calculated ratio illustrates the field law of the model. It should not be used to predict the absorption of a device, or its slope against $1/F$, which attraction and the thermal tail also change.

The model also assumes a depleted region, so that band filling does not block transitions, and a field nearly constant over the 2 nm tunnelling distance. If the field varies through the absorbing layer, $\alpha(F)$ must be averaged over depth. Using the average field in the exponent is not equivalent, because the absorption depends strongly and nonlinearly on $F$.
